# Subthreshold swing and stability of a negative-capacitance gate stack: a numerical check

```python
"""Ideal subthreshold swing of an oxide / ferroelectric / semiconductor stack.
Result under test: S = (kT/q) ln(10) [1 + Cs (1/Cox + 1/Cf)].
Cox, Cf, Cs: oxide, ferroelectric, semiconductor capacitance (uF/cm2).
psi: silicon surface potential (V); Q: charge size (uC/cm2); Vg: gate
voltage from flat band (V). The ferroelectric capacitance Cf is negative.
Tests use node equations, thermal-current quadrature, nonlinear silicon
electrostatics and eigenvalues of the lateral polarization energy.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit

q, kB, hbar = const.e, const.k, const.hbar
Cox, Cf, Cs, T = 2.0, -1.6, 0.5, 300.0
vt = kB * T / q
thermal = vt * np.log(10)


def body_factor(cox, cf, cs):
    return 1 + cs * (1 / cox + 1 / cf)


m = body_factor(Cox, Cf, Cs)
swing = thermal * m
Cins = 1 / (1 / Cox + 1 / Cf)


# Independent linear circuit: charge balance at the two inner nodes.
def node_voltages(vg, cox, cf, cs):
    matrix = np.array([[cf + cox, -cox], [-cox, cox + cs]])
    return np.linalg.solve(matrix, np.array([cf * vg, 0.0]))


def thermal_current(psi, drain=0.5):
    barrier = 1.0 - psi
    def integrand(x):
        energy = barrier / vt + x
        return expit(-energy) - expit(-energy - drain / vt)
    return quad(integrand, 0, 45, epsabs=0, epsrel=1e-10)[0]


def circuit_swing(cox, cf, cs):
    va, vb = 0.30, 0.36
    ia = thermal_current(node_voltages(va, cox, cf, cs)[1])
    ib = thermal_current(node_voltages(vb, cox, cf, cs)[1])
    return (vb - va) / np.log10(ib / ia)


swing_circuit = circuit_swing(Cox, Cf, Cs)
assert abs(swing_circuit / swing - 1) < 1e-5
no_ferro = thermal * (1 + Cs / Cox)
assert abs(circuit_swing(Cox, 1e9, Cs) / no_ferro - 1) < 1e-5
assert circuit_swing(Cox, -1.95, Cs) < thermal
assert circuit_swing(Cox, -2.05, Cs) > thermal

# Voltage budget for one current decade, from the node solution.
v1, psi_step = node_voltages(swing, Cox, Cf, Cs)
ferro_step, oxide_step = swing - v1, v1 - psi_step
assert abs(psi_step - thermal) < 1e-10
assert ferro_step < 0 and abs(ferro_step) > oxide_step

# Landau ferroelectric: remanent polarization and coercive field.
Pr, Ec = 10.0, 1.5                 # uC/cm2, MV/cm
a_mag = 1.5 * np.sqrt(3) * Ec / Pr  # MV cm/uC
peak = minimize_scalar(lambda p: -a_mag * p * (1 - (p / Pr)**2),
                       bounds=(0, Pr), method="bounded")
assert abs(-peak.fun / Ec - 1) < 1e-6
thickness_cm = 1 / (abs(Cf) * a_mag * 1e6)
t_f = thickness_cm * 1e-2           # m

# Silicon: exact first integral of Poisson's equation, classical carriers.
psi0, ni = 0.8, 1e10                # V, cm^-3
eps_si = 11.7 * const.epsilon_0 / 100  # F/cm
A = 2 * (psi0 - vt) * Cs**2         # q eps N in (uC/cm2)^2/V
N = A * 1e-12 / (q * eps_si)        # cm^-3
two_phi = 2 * vt * np.log(N / ni)


def silicon_charge(psi):
    majority = psi - vt + vt * np.exp(-psi / vt)
    electrons = vt * np.exp((psi - two_phi) / vt)
    return np.sqrt(2 * A * (majority + electrons))


def gate_voltage(psi, cubic=True):
    charge = silicon_charge(psi)
    factor = 1 - (charge / Pr)**2 if cubic else 1.0
    return psi + charge / Cox + charge * factor / Cf


def electron_charge(psi):
    def integrand(p):
        return A * np.exp((p - two_phi) / vt) / silicon_charge(p)
    return quad(integrand, psi - 0.55, psi, epsabs=0, epsrel=1e-9,
                points=[psi - 0.1], limit=200)[0]


def device_swing(cubic):
    h = 0.002
    dv = gate_voltage(psi0 + h, cubic) - gate_voltage(psi0 - h, cubic)
    ratio = electron_charge(psi0 + h) / electron_charge(psi0 - h)
    return dv / np.log10(ratio)


h = 1e-4
Q0 = silicon_charge(psi0)
Cs_num = (silicon_charge(psi0 + h) - silicon_charge(psi0 - h)) / (2 * h)
m_num = (gate_voltage(psi0 + h, False)
         - gate_voltage(psi0 - h, False)) / (2 * h)
m_cubic_num = (gate_voltage(psi0 + h) - gate_voltage(psi0 - h)) / (2 * h)
Cf_local = Cf / (1 - 3 * (Q0 / Pr)**2)
m_cubic = body_factor(Cox, Cf_local, Cs)
assert abs(Cs_num / Cs - 1) < 2e-3
assert abs(m_num - m) < 2e-4
assert abs(m_cubic_num - m_cubic) < 2e-4
swing_linear = device_swing(False)
swing_full = device_swing(True)
prefactor = 1 - vt / (2 * (psi0 - vt))
# Higher terms in vt/psi and weak electron screening are below 0.3 percent.
assert abs(swing_linear / (swing / prefactor) - 1) < 3e-3
assert swing < swing_linear < swing_full < thermal

# Turn-on with Boltzmann electrons: find where the gate-voltage curve
# first bends backwards. Fermi-Dirac statistics remove the Landau fold.
grid = np.linspace(0.8, 1.25, 45001)
Qgrid = silicon_charge(grid)
Cgrid = np.gradient(Qgrid, grid)
linear_turn = np.argmax(gate_voltage(grid, False))
assert 0 < linear_turn < len(grid) - 1
assert abs(Cgrid[linear_turn] / abs(Cins) - 1) < 0.01
Vgrid = gate_voltage(grid)
slope = np.diff(Vgrid)
turns = np.where(slope[:-1] * slope[1:] < 0)[0] + 1
assert len(turns) == 2
upper, lower = turns
fold = Vgrid[upper] - Vgrid[lower]
middle = (Vgrid[upper] + Vgrid[lower]) / 2
assert np.count_nonzero(np.diff(np.sign(Vgrid - middle))) == 3

# Rough quantum estimate, not a cap: two valleys, 0.19 electron mass, 1 nm centroid.
C_dos = q**2 * 2 * 0.19 * const.m_e / (np.pi * hbar**2) * 100
C_centroid = eps_si / 1e-7 * 1e6
C_quantum = 1 / (1 / C_dos + 1 / C_centroid)

# Lateral polarization energy between metal plates, free side edges.
gradient = 5e-10                    # m^3/F


def lowest_curvature(width, cf):
    n = 100
    lap = 2 * np.eye(n) - np.eye(n, k=1) - np.eye(n, k=-1)
    lap[0, 0] = lap[-1, -1] = 1
    local = 100 / cf                # m2/F; 1 cm2/uF = 100 m2/F
    series = 100 * (1 / Cox + 1 / Cs)
    matrix = local * np.eye(n) + series * np.ones((n, n)) / n
    matrix += gradient * t_f * lap * (n / width)**2
    return np.linalg.eigvalsh(matrix)[0] / 100


curvature = 1 / Cox + 1 / Cf + 1 / Cs
C_low = Cox * Cs / (Cox + Cs)
assert abs(lowest_curvature(3e-10, Cf) - curvature) < 1e-6
assert lowest_curvature(3e-10, -1.02 * C_low) > 0
assert lowest_curvature(3e-10, -0.98 * C_low) < 0
width_num = brentq(lambda w: lowest_curvature(w, Cf), 5e-10, 5e-9)
a_SI = 1 / (abs(Cf) * 0.01 * t_f)
width_formula = np.pi * np.sqrt(gradient / a_SI)
assert abs(width_num / width_formula - 1) < 2e-3
assert lowest_curvature(2e-8, Cf) < 0 < curvature

# Other neglected effects.
C_trap = q * 1e12 * 1e6
swing_trap = circuit_swing(Cox, Cf, Cs + C_trap)
assert swing_trap < swing
swing_hot = kB * 358 / q * np.log(10) * m
eps_ox = 3.9 * const.epsilon_0 / 100
t_ox = eps_ox / (Cox * 1e-6) * 1e-2  # m
V_ox = Q0 / Cox
field_ox = V_ox / (t_ox * 100) / 1e6


def decay(x):
    barrier = 3.1 - V_ox * x / t_ox
    return np.sqrt(2 * 0.4 * const.m_e * q * barrier) / hbar


action = quad(lambda s: t_ox * decay(s * t_ox), 0, 1)[0]
transmission = np.exp(-2 * action)
degeneracy = N / (np.sqrt(8) * 2.7e19)


def show(label, value, unit, fmt=".4g"):
    print(f"{label}: {value:{fmt}} {unit}".rstrip())


show("Oxide capacitance", Cox, "uF/cm2")
show("Ferroelectric capacitance", Cf, "uF/cm2")
show("Semiconductor capacitance", Cs, "uF/cm2")
show("Temperature", T, "K")
show("Thermal voltage", vt * 1e3, "mV", ".3f")
show("Thermal swing limit", thermal * 1e3, "mV/decade", ".2f")
show("Combined insulator capacitance", Cins, "uF/cm2")
show("Body factor", m, "", ".4f")
show("Ideal swing, formula", swing * 1e3, "mV/decade", ".2f")
show("Ideal swing, circuit and current", swing_circuit * 1e3,
     "mV/decade", ".2f")
show("Swing without ferroelectric", no_ferro * 1e3, "mV/decade", ".2f")
show("Surface-potential step per decade", psi_step * 1e3, "mV", ".2f")
show("Oxide step per decade", oxide_step * 1e3, "mV", ".2f")
show("Ferroelectric step per decade", ferro_step * 1e3, "mV", ".2f")
show("Total inverse capacitance", curvature, "cm2/uF")
show("Total capacitance", 1 / curvature, "uF/cm2")
show("Lower limit of |Cf|, uniform stability", C_low, "uF/cm2")
show("Upper limit of |Cf|, below thermal swing", Cox, "uF/cm2")
show("Chosen remanent polarization", Pr, "uC/cm2")
show("Chosen coercive field", Ec, "MV/cm")
show("Ferroelectric thickness", t_f * 1e9, "nm", ".2f")
show("Chosen silicon band bending", psi0, "V")
show("Rough intrinsic density", ni, "cm^-3", ".1e")
show("Silicon doping", N, "cm^-3", ".3e")
show("Band bending at classical threshold", two_phi, "V", ".3f")
show("Silicon charge at example point", Q0, "uC/cm2", ".3f")
show("Local ferroelectric capacitance", Cf_local, "uF/cm2", ".3f")
show("Swing with Landau cubic term only", thermal * m_cubic * 1e3,
     "mV/decade", ".2f")
show("Swing with current prefactor only", swing_linear * 1e3,
     "mV/decade", ".2f")
show("Swing with both corrections, no confinement", swing_full * 1e3,
     "mV/decade", ".2f")
show("Trap capacitance at 1e12 /(cm2 eV)", C_trap, "uF/cm2", ".3f")
show("Ideal swing with these traps", swing_trap * 1e3,
     "mV/decade", ".2f")
show("Swing at 358 K, fixed capacitances", swing_hot * 1e3,
     "mV/decade", ".2f")
show("Cs at linear turn-on instability", Cgrid[linear_turn],
     "uF/cm2", ".2f")
show("Cs at Landau turn-on fold", Cgrid[upper], "uF/cm2", ".2f")
show("Charge at start of fold", Qgrid[upper], "uC/cm2", ".2f")
show("Classical hysteresis width", fold * 1e3, "mV", ".1f")
show("Inversion capacitance, fixed centroid", C_quantum, "uF/cm2", ".1f")
show("Chosen gradient coefficient", gradient, "m^3/F", ".1e")
show("Domain threshold width, eigenvalues", width_num * 1e9, "nm", ".2f")
show("Domain threshold width, formula", width_formula * 1e9, "nm", ".2f")
show("Lowest curvature at 20 nm width", lowest_curvature(2e-8, Cf),
     "cm2/uF", ".3f")
show("Equivalent SiO2 thickness", t_ox * 1e9, "nm", ".2f")
show("SiO2 field", field_ox, "MV/cm", ".2f")
show("SiO2 tunnelling probability, 3.1 eV, 0.4 me", transmission,
     "", ".1e")
show("Majority degeneracy correction / kT", degeneracy * 100, "%", ".1f")
print("all good")
```

Running it gives:

```
Oxide capacitance: 2 uF/cm2
Ferroelectric capacitance: -1.6 uF/cm2
Semiconductor capacitance: 0.5 uF/cm2
Temperature: 300 K
Thermal voltage: 25.852 mV
Thermal swing limit: 59.53 mV/decade
Combined insulator capacitance: -8 uF/cm2
Body factor: 0.9375
Ideal swing, formula: 55.81 mV/decade
Ideal swing, circuit and current: 55.81 mV/decade
Swing without ferroelectric: 74.41 mV/decade
Surface-potential step per decade: 59.53 mV
Oxide step per decade: 14.88 mV
Ferroelectric step per decade: -18.60 mV
Total inverse capacitance: 1.875 cm2/uF
Total capacitance: 0.5333 uF/cm2
Lower limit of |Cf|, uniform stability: 0.4 uF/cm2
Upper limit of |Cf|, below thermal swing: 2 uF/cm2
Chosen remanent polarization: 10 uC/cm2
Chosen coercive field: 1.5 MV/cm
Ferroelectric thickness: 16.04 nm
Chosen silicon band bending: 0.8 V
Rough intrinsic density: 1.0e+10 cm^-3
Silicon doping: 2.332e+18 cm^-3
Band bending at classical threshold: 0.996 V
Silicon charge at example point: 0.774 uC/cm2
Local ferroelectric capacitance: -1.629 uF/cm2
Swing with Landau cubic term only: 56.14 mV/decade
Swing with current prefactor only: 56.79 mV/decade
Swing with both corrections, no confinement: 57.13 mV/decade
Trap capacitance at 1e12 /(cm2 eV): 0.160 uF/cm2
Ideal swing with these traps: 54.61 mV/decade
Swing at 358 K, fixed capacitances: 66.60 mV/decade
Cs at linear turn-on instability: 8.00 uF/cm2
Cs at Landau turn-on fold: 10.18 uF/cm2
Charge at start of fold: 1.20 uC/cm2
Classical hysteresis width: 21.4 mV
Inversion capacitance, fixed centroid: 7.4 uF/cm2
Chosen gradient coefficient: 5.0e-10 m^3/F
Domain threshold width, eigenvalues: 1.13 nm
Domain threshold width, formula: 1.13 nm
Lowest curvature at 20 nm width: -0.623 cm2/uF
Equivalent SiO2 thickness: 1.73 nm
SiO2 field: 2.24 MV/cm
SiO2 tunnelling probability, 3.1 eV, 0.4 me: 5.2e-09
Majority degeneracy correction / kT: 3.1 %
all good
```
